APPENDIX. A TWO-LAYER MODEL OF UNIFORM GROWTH ON A ROTATING DISK

1. Premises and conventions

An unbounded disk in the plane z = 0 rotates at angular frequency ω under gas that does not rotate far away. The radial, azimuthal and axial velocities are u, v and w, with w < 0 towards the disk. The flow is steady, laminar and axisymmetric. The density, the kinematic viscosity ν and the precursor diffusivity D are constant. The precursor is dilute, does not react in the gas and undergoes no thermal diffusion. Its concentration C is zero at the disk, where it reacts at once, and C∞ far above. The flux J is counted positive towards the disk.

The scaled quantities are

ζ = z (ω/ν)^(1/2), H = w/(νω)^(1/2), Sc = ν/D.

2. Why the flux does not depend on radius

Let w depend on z alone. Incompressibility, with u finite on the axis, gives u = −(r/2) dw/dz. The balance for the precursor,

u ∂C/∂r + w ∂C/∂z = D ∇²C,

then admits a solution C(z), since the boundary values do not contain r. It obeys w C′ = D C″, so that C′(z) = C′(0) exp(∫₀ᶻ w/D dz′). Integration from the disk to infinity gives

J = D C∞ / ∫₀^∞ exp(∫₀ᶻ w/D dz′) dz.

In scaled form this is

J = j D C∞ (ω/ν)^(1/2), 1/j = ∫₀^∞ exp[Sc Φ(ζ)] dζ, Φ(ζ) = ∫₀^ζ H dζ′.

No radius appears in j, so the growth rate is uniform.

3. The two-layer model

The model prescribes the axial velocity with two constants a and c:

H = −aζ² for ζ ≤ L,
H = −c for ζ ≥ L, with L = (c/a)^(1/2).

This choice of L makes w continuous. The radial velocity is u = aωrζ in the lower layer and zero in the upper one. It vanishes at the disk and jumps at ζ = L, which is a slip plane without a source of mass.

In the lower layer Φ = −aζ³/3. In the upper layer Φ = −cL/3 − c(ζ − L), because aL³ = cL. The two parts of the integral add up to

1/j = γ(1/3, Sc cL/3) / [3 (Sc a/3)^(1/3)] + exp(−Sc cL/3)/(Sc c),

where γ is the lower incomplete gamma function. Two limits follow.

Large Sc: the second term vanishes and γ(1/3, ∞) = Γ(1/3) = 3Γ(4/3), so j → (a/3)^(1/3) Sc^(1/3)/Γ(4/3).

Small Sc: the second term dominates, so j → c Sc and J → c (νω)^(1/2) C∞. The disk then collects the precursor at the rate at which the distant inflow brings it.

4. The von Kármán flow

The von Kármán flow has the similarity form u = rωF(ζ), v = rωG(ζ), w = (νω)^(1/2) H(ζ), with pressure a function of z. The Navier–Stokes equations reduce to

H′ = −2F, F″ = F² − G² + HF′, G″ = 2FG + HG′,

with F = H = 0 and G = 1 at the disk, and F, G → 0 far away. Define a = F′(0), b = −G′(0) and c = −H(∞). Near the disk H → −aζ², and far away H → −c, which are the two pieces of the model.

The constants are checked by joining two series. From the disk,

F = Σ aₙζⁿ, G = Σ bₙζⁿ, H = Σ hₙζⁿ, hₙ = −2aₙ₋₁/n,

with a₀ = h₀ = h₁ = 0, a₁ = a, b₀ = 1, b₁ = −b. For n ≥ 0, with sums over k from 0 to n,

(n+2)(n+1) aₙ₊₂ = Σ [aₖaₙ₋ₖ − bₖbₙ₋ₖ + (n−k+1) hₖaₙ₋ₖ₊₁],
(n+2)(n+1) bₙ₊₂ = Σ [2aₖbₙ₋ₖ + (n−k+1) hₖbₙ₋ₖ₊₁].

From the far side, with s = exp(−cζ),

F = c² Σ fₙsⁿ, G = c² Σ gₙsⁿ, H = −c + 2c Σ (fₙ/n) sⁿ.

For n ≥ 2, with sums over k from 1 to n−1,

n(n−1) fₙ = Σ {[3 − n²/(k(n−k))] fₖfₙ₋ₖ − gₖgₙ₋ₖ},
n(n−1) gₙ = Σ [2(n−2k)/(n−k)] fₙ₋ₖgₖ.

The first series for F and G is carried to ζ⁹, the second to s¹⁰. The constants used are

a = 0.510233, b = 0.615922, c = 0.884474, c²f₁ = 0.924864, c²g₁ = 1.202212.

At ζ = 0.8 the two series then agree within 10⁻⁴ in F, G and H, and within 10⁻³ in F′ and G′. The distant inflow is therefore 0.884 (νω)^(1/2).

For large Sc put ζ = t Sc^(−1/3). Then Sc Φ → −at³/3, as in the model, and both flows give

J → 0.620 D^(2/3) ν^(−1/6) ω^(1/2) C∞.

For small Sc they also share a limit: Φ + cζ stays bounded, so Sc c/j → 1.

5. Comparison between the limits

The values of j below come from the closed form of the model and from the integral over the joined series. The second Schmidt number is an assumed value for the model precursor of Section 6.

Sc = 0.7: two-layer 0.406, von Kármán 0.323
Sc = 2: two-layer 0.730, von Kármán 0.565
Sc = 10: two-layer 1.34, von Kármán 1.13
Sc = 1000: two-layer 6.20, von Kármán 6.02

At Sc = 0.7 the von Kármán flux is thus 0.323 D C∞ (ω/ν)^(1/2). The model exceeds it by 25.6 per cent, and at Sc = 1000 by 3.13 per cent.

The sign of the difference follows from the inflow. At ζ = 1/2, 1, 2 and 3 the von Kármán inflow is weaker than that of the model. A weaker inflow makes Φ less negative, raises the integral and lowers j.

6. A model oxide reactor

The disk turns at 750 revolutions per minute under O₂–N₂ at 50 Torr. The carrier is an ideal gas with equal numbers of O₂ (32 amu) and N₂ (28 amu) molecules. Assumed model parameters are a uniform temperature of 700 K, a dynamic viscosity μ of 3.3 × 10⁻⁵ kg/(m s), a precursor mole fraction of 10⁻⁴ and an oxide volume of 0.03 nm³ per metal atom. Each precursor molecule carries one metal atom, which stays in the film.

With mean molecular mass m, the ideal gas law gives ν = μ k_B T/(p m) = 9.60 cm²/s. The length (ν/ω)^(1/2) is 3.50 mm, and the distant inflow speed is 24.3 cm/s. The precursor concentration is C∞ = 6.90 × 10¹³ cm⁻³.

Since D = ν/Sc, the flux can be written as J = (j/Sc) C∞ (νω)^(1/2). The von Kármán value of j at Sc = 2 gives J = 5.35 × 10¹⁴ cm⁻² s⁻¹ and a growth rate of 0.161 nm/s at every radius. The two-layer model gives 0.208 nm/s, also at every radius.

At fixed μ, T, Sc and mole fraction, ν varies as 1/p and C∞ as p. The growth rate then varies as (pω)^(1/2) in both flows: pressure and rotation change its size and leave its uniformity intact.